# Bisection for the fastest heating ramp an oxide nucleus in silicon survives: a program that tests the result

```python
"""Fastest heating ramp at which a small oxide nucleus in silicon survives.

Result under test: a nucleus of radius r obeys
    d(r^2)/dt = 2 Omega D(T) [C - Ceq(T) exp(2 g Omega/(r kT))]
while T rises at rate b from T_start to T_hold and then stays there.  It survives
exactly when r exceeds the critical radius at the end of the ramp, and this
happens for all b below one threshold, found here by bisection.
Symbols: Omega oxide volume per O atom, g interface energy, D diffusivity and
C concentration of dissolved oxygen, Ceq its solubility.
Internal units: nm, s, K, eV; concentrations in nm^-3.
Material parameters are rough typical values for Czochralski silicon.
"""
import math
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

KB = constants.k / constants.e               # eV/K
J_PER_M2 = 1e-18 / constants.e               # 1 J/m2 in eV/nm2
PER_CM3 = 1e-21                              # 1 cm^-3 in nm^-3
OMEGA = 0.0225                               # nm3 of oxide per O atom
V_SI = 0.0200                                # nm3 per Si atom of the crystal
EMITTED = (2 * OMEGA - V_SI) / (2 * V_SI)    # Si interstitials per O, no strain
D_PRE, D_ACT = 0.13, 2.53                    # cm2/s, eV
SOL_PRE, SOL_H = 9e22, 1.52                  # cm^-3, eV
JUMP = 0.192                                 # nm, jump length of bulk oxygen


@dataclass(frozen=True)
class Case:
    gamma: float = 0.5           # J/m2
    oxygen: float = 8e17         # cm^-3
    r_start: float = 0.6         # nm
    T_start: float = 973.0       # K
    T_hold: float = 1373.0       # K
    interstitials: float = 1.0   # self-interstitial supersaturation
    interface: float = 0.0       # nm, D / (interface rate constant)


def diffusivity(T):
    return D_PRE * 1e14 * math.exp(-D_ACT / (KB * T))       # nm2/s


def solubility(T, case):
    return (SOL_PRE * PER_CM3 * case.interstitials**EMITTED
            * math.exp(-SOL_H / (KB * T)))


def capillary(case):
    return 2 * case.gamma * J_PER_M2 * OMEGA                # eV nm


def solvus(case):
    return SOL_H / (KB * math.log(
        SOL_PRE * case.interstitials**EMITTED / case.oxygen))


def critical_radius(T, case):
    return capillary(case) / (SOL_H * (1 - T / solvus(case)))


def square_rate(T, y, case):
    """d(r^2)/dt in nm2/s; the floor on r only guards trial steps."""
    r = math.sqrt(max(y, 1e-2))
    at_surface = solubility(T, case) * math.exp(capillary(case) / (r * KB * T))
    return (2 * OMEGA * diffusivity(T) * (case.oxygen * PER_CM3 - at_surface)
            * r / (r + case.interface))


def ramp(b, case, steps):
    """RK4 along the ramp; returns (survived, last temperature, last r^2)."""
    h = (case.T_hold - case.T_start) / steps
    y = case.r_start**2
    for i in range(steps):
        T = case.T_start + i * h
        k1 = square_rate(T, y, case) / b
        k2 = square_rate(T + h / 2, y + h * k1 / 2, case) / b
        k3 = square_rate(T + h / 2, y + h * k2 / 2, case) / b
        k4 = square_rate(T + h, y + h * k3, case) / b
        y += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        if y <= critical_radius(T + h, case)**2:
            return False, T + h, y
    return True, case.T_hold, y


def fastest_ramp(case, steps=400, tol=1e-7):
    low, high, halvings = 1e-2, 1e3, 0
    assert ramp(low, case, steps)[0] and not ramp(high, case, steps)[0]
    while high / low - 1 > tol:
        middle = math.sqrt(low * high)
        if ramp(middle, case, steps)[0]:
            low = middle
        else:
            high = middle
        halvings += 1
    return math.sqrt(low * high), halvings


case = Case()
r0, T0, T1 = case.r_start, case.T_start, case.T_hold
C = case.oxygen * PER_CM3
rc0, rc1 = critical_radius(T0, case), critical_radius(T1, case)
assert rc0 < r0 < rc1 and T1 < solvus(case)


# --- critical radius and surface concentration from the free-energy maximum
def free_energy_peak(T, conc):
    def minus_G(r):
        atoms = 4 * math.pi * r**3 / (3 * OMEGA)
        bulk = atoms * KB * T * math.log(conc / solubility(T, case))
        return bulk - 4 * math.pi * r**2 * case.gamma * J_PER_M2
    return minimize_scalar(minus_G, bounds=(0.02, 5), method="bounded",
                           options={"xatol": 1e-9}).x


for T in (T0, 1200.0, T1):
    assert abs(free_energy_peak(T, C) / critical_radius(T, case) - 1) < 1e-5
    balanced = solubility(T, case) * math.exp(capillary(case) / (0.8 * KB * T))
    assert abs(free_energy_peak(T, balanced) / 0.8 - 1) < 1e-5


# --- diffusion flux to an absorbing sphere (radius, D, far concentration = 1)
def sphere_flux(t_end):
    faces = np.concatenate([[1.0], 1 + np.geomspace(0.01, 300, 300)])
    centres = (faces[1:] + faces[:-1]) / 2
    volume = (faces[1:]**3 - faces[:-1]**3) / 3
    gaps = np.diff(np.concatenate([[1.0], centres, [faces[-1]]]))
    link = faces**2 / gaps
    conc, t = np.ones(len(centres)), 0.0
    for t_new in np.geomspace(1e-4, t_end, 600):
        dt, t = t_new - t, t_new
        band = np.zeros((3, len(conc)))
        band[0, 1:] = band[2, :-1] = -link[1:-1]
        band[1] = volume / dt + link[:-1] + link[1:]
        rhs = volume * conc / dt
        rhs[-1] += link[-1]
        conc = solve_banded((1, 1), band, rhs)
    return link[0] * conc[0]


flux_numeric, flux_formula = sphere_flux(100.0), 1 + 1 / math.sqrt(100 * math.pi)
assert abs(flux_numeric / flux_formula - 1) < 0.01

# --- bisection with successively halved time steps
step_counts = [25, 50, 100, 200, 400, 800]
found = [fastest_ramp(case, n, 1e-12) for n in step_counts]
ramps = [f[0] for f in found]
b_star, halvings = found[-1]


# --- independent road: follow the separatrix backwards from the hold
def separatrix(b):
    return solve_ivp(lambda T, y: [square_rate(T, y[0], case) / b], (T1, T0),
                     [rc1**2], method="DOP853", rtol=1e-13, atol=1e-13,
                     dense_output=True)


def smallest_survivor(b):
    return math.sqrt(separatrix(b).y[0, -1])


def threshold_by_shooting(radius, guess):
    return math.exp(brentq(lambda x: smallest_survivor(math.exp(x)) - radius,
                           math.log(guess / 5), math.log(guess * 5), xtol=1e-12))


b_back = threshold_by_shooting(r0, b_star)
assert abs(b_back / b_star - 1) < 1e-7
marginal = separatrix(b_star).sol
for T in np.linspace(T0, T1 - 1, 200):
    assert math.sqrt(marginal(T)[0]) > critical_radius(T, case)

# time-step errors of several nuclei, so that no accidental zero decides
family = [0.50, 0.55, 0.60, 0.70, 0.80]
family_steps = [50, 100, 200, 400]
errors = []
for radius in family:
    values = np.array([fastest_ramp(replace(case, r_start=radius), n, 1e-12)[0]
                       for n in family_steps])
    errors.append(values / threshold_by_shooting(radius, values[-1]) - 1)
errors = np.array(errors)
worst = np.abs(errors).max(axis=0)
order = math.log(worst[0] / worst[-1]) / math.log(family_steps[-1] / family_steps[0])
assert order > 3.5


# --- survival from its definition: ramp, long hold, and wait for the outcome
def fate(b):
    """(grown?, time in s counted from the end of the ramp)"""
    def gone(t, y):
        return y[0] - 0.2**2

    def grown(t, y):
        return y[0] - 3.0**2
    gone.terminal = grown.terminal = True
    duration, y = (T1 - T0) / b, [r0**2]
    for begin, end in ((0.0, duration), (duration, duration + 1e4)):
        run = solve_ivp(
            lambda t, y: [square_rate(min(T0 + b * t, T1), y[0], case)],
            (begin, end), y, method="Radau", rtol=1e-8, atol=1e-10,
            events=(gone, grown))
        if run.status == 1:
            return len(run.t_events[1]) > 0, run.t[-1] - duration
        y = run.y[:, -1]
    raise RuntimeError("outcome not decided")


for factor in (0.02, 0.2, 0.5, 0.9, 0.99, 1.01, 1.1, 2, 5, 50):
    assert fate(factor * b_star)[0] == (factor < 1)
dissolving_time = fate(1e6)[1]

# --- limit without capillarity, by quadrature, and the bound that it gives
supply = quad(lambda T: 2 * OMEGA * diffusivity(T) * (C - solubility(T, case)),
              T0, T1, epsabs=0, epsrel=1e-11)[0]
free_growth = ramp(b_star, replace(case, gamma=0.0), 800)[2]
assert abs(free_growth / (r0**2 + supply / b_star) - 1) < 1e-7
upper_bound = supply / (rc1**2 - r0**2)
assert b_star < upper_bound

# --- neglected: random gain and loss of single atoms (birth-death equation)
N_MAX = 3000
sizes = np.arange(2, N_MAX)
radii = (3 * OMEGA * sizes / (4 * math.pi))**(1 / 3)
n0 = round(4 * math.pi * r0**3 / (3 * OMEGA))


def backward_solve(T, inverse_dt, u):
    gain = 4 * math.pi * radii * diffusivity(T) * C
    loss = gain / C * solubility(T, case) * np.exp(capillary(case) / (radii * KB * T))
    band = np.zeros((3, len(sizes)))
    band[0, 1:], band[2, :-1] = -gain[:-1], -loss[1:]
    band[1] = inverse_dt + gain + loss
    rhs = inverse_dt * u
    rhs[-1] += gain[-1]
    return solve_banded((1, 1), band, rhs)


hold_chance = backward_solve(T1, 0.0, np.zeros(len(sizes)))


def survival_chance(b, steps=400):
    """Two-stage implicit steps of second order, from the hold back to the start."""
    part = 1 - 1 / math.sqrt(2)
    u, h = hold_chance.copy(), (T1 - T0) / steps
    for i in range(steps):
        T = T1 - i * h
        stage = backward_solve(T - part * h, b / (part * h), u)
        u = backward_solve(T - h, b / (part * h), u + (1 - part) / part * (stage - u))
    return u[n0 - 2]


chance = survival_chance(b_star, 800)
chance_shift = chance - survival_chance(b_star, 400)
assert abs(chance_shift) < 0.01
grid = b_star * 2.0**np.linspace(-3, 3, 25)
chances = np.array([survival_chance(b) for b in grid])
# slow ramps saturate at one, where rounding hides the decrease
assert np.all(np.diff(chances) < 1e-9) and chances[0] > 0.9 and chances[-1] < 0.1
b90, b50, b10 = np.exp(np.interp([-0.9, -0.5, -0.1], -chances, np.log(grid)))

# random walks of single nuclei, in steps of equal diffusion area D dt
rng = np.random.default_rng(1)
T_fine = np.linspace(T0, T1, 4001)
area = cumulative_trapezoid([diffusivity(T) / b_star for T in T_fine],
                            T_fine, initial=0)
n_steps = int(area[-1] / 8) + 1
d_area = area[-1] / n_steps
T_walk = np.interp((np.arange(n_steps) + 0.5) * d_area, area, T_fine)
all_radii = (3 * OMEGA * np.arange(N_MAX + 1) / (4 * math.pi))**(1 / 3)
walkers = np.full(2000, n0)
for T in T_walk:
    r = all_radii[np.maximum(walkers, 1)]
    rate = 4 * math.pi * r * d_area
    down = rate * solubility(T, case) * np.exp(capillary(case) / (r * KB * T))
    x = rng.random(len(walkers))
    move = (x < rate * C).astype(int) - (x > 1 - down).astype(int)
    walkers += np.where((walkers > 1) & (walkers < N_MAX), move, 0)
final = np.concatenate([[0.0, 0.0], hold_chance, [1.0]])[walkers]
walk_chance = final.mean()
assert abs(walk_chance - chance) < 0.05

# --- other neglected effects and sensitivities
b_interstitial = fastest_ramp(replace(case, interstitials=2.0))[0]
b_interface = fastest_ramp(replace(case, interface=JUMP))[0]
b_gamma_up = fastest_ramp(replace(case, gamma=1.1 * case.gamma))[0]
b_gamma_down = fastest_ramp(replace(case, gamma=0.9 * case.gamma))[0]
b_late = fastest_ramp(replace(case, T_start=T0 + 100))[0]
T_half = brentq(lambda T: marginal(T)[0] - (r0**2 + rc1**2) / 2, T0, T1)
r_half = math.sqrt(marginal(T_half)[0])
transient = 2 * r_half / math.sqrt(math.pi * np.interp(T_half, T_fine, area))
depletion = 1e10 * 4 * math.pi * rc1**3 / (3 * OMEGA) / case.oxygen

print(f"O conc {case.oxygen:.1e} cm^-3; interface energy {case.gamma} J/m2")
print(f"D = {D_PRE} cm2/s exp(-{D_ACT} eV/kT)")
print(f"Ceq = {SOL_PRE:.1e} cm^-3 exp(-{SOL_H} eV/kT)")
print(f"oxide volume per O {OMEGA} nm3; Si atom volume {V_SI} nm3")
print(f"ramp {T0:.0f} K to {T1:.0f} K; solvus {solvus(case):.1f} K")
print(f"start radius {r0} nm = {n0} O atoms; 2 g Omega {capillary(case):.4f} eV nm")
print(f"critical radius: start {rc0:.4f} nm, hold {rc1:.4f} nm")
print(f"sphere flux/steady: numeric {flux_numeric:.4f}, formula {flux_formula:.4f}")
print("steps, time step (s), threshold (K/s), relative shift from finest")
for n, b in zip(step_counts, ramps):
    print(f"  {n:4d} {(T1 - T0) / n / b:8.4f} {b:.8f} {b / b_star - 1:+.1e}")
print("start r (nm): relative threshold error at 50, 100, 200, 400 steps")
for radius, row in zip(family, errors):
    print(f"  {radius:.2f} " + " ".join(f"{e:+.1e}" for e in row))
print(f"mean order of largest error {order:.2f}; halvings {halvings}")
print(f"THRESHOLD RAMP {b_star:.4f} K/s = {60 * b_star:.1f} K/min")
print(f"backward shooting {b_back:.8f} K/s")
print(f"upper bound without capillarity {upper_bound:.3f} K/s")
print("marginal path: T (K), r (nm), critical r (nm)")
for T in (973, 1073, 1173, 1223, 1273, 1323, 1373):
    print(f"  {T} {math.sqrt(marginal(T)[0]):.4f} {critical_radius(T, case):.4f}")
print("ramp/threshold: outcome")
for factor in (0.5, 0.9, 1.1, 2.0, 10.0):
    alive, T, y = ramp(factor * b_star, case, 1600)
    word = "survives, r at hold" if alive else "lost, r meets critical r at"
    value = f"{math.sqrt(y):.3f} nm" if alive else f"{T:.0f} K"
    print(f"  {factor:4.1f} {word} {value}")
print("ramp (K/s): smallest surviving start radius (nm)")
for b in (0.1, 1.0, 10.0, 100.0):
    print(f"  {b:5.1f} {smallest_survivor(b):.4f}")
print(f"time at hold to shrink from {r0} to 0.2 nm: {dissolving_time:.2f} s")
print(f"chance at threshold {chance:.3f} (step shift {chance_shift:+.4f})")
print(f"same from {len(walkers)} random walks {walk_chance:.3f}")
print(f"ramps for roughly 90, 50, 10 % survival (coarse interpolation) {b90:.2f}, {b50:.2f}, {b10:.2f} K/s")
print(f"interstitials emitted per O {EMITTED:.3f}")
print(f"threshold, interstitial supersaturation 2: {b_interstitial:.3f} K/s")
print(f"threshold, slow interface (length {JUMP} nm): {b_interface:.3f} K/s")
print(f"threshold, g +10 %: {b_gamma_up:.3f}, -10 %: {b_gamma_down:.3f} K/s")
print(f"threshold, start {T0 + 100:.0f} K: {b_late:.4f} K/s")
print(f"diffusion transient: extra uptake {100 * transient:.2f} % by {T_half:.0f} K")
print(f"boundary motion, Omega C: {OMEGA * C:.1e}")
print(f"O used by 1e10 nuclei per cm3 at critical r: {depletion:.1e} of total")
print("all assertions hold")
```

Printed output:

```
O conc 8.0e+17 cm^-3; interface energy 0.5 J/m2
D = 0.13 cm2/s exp(-2.53 eV/kT)
Ceq = 9.0e+22 cm^-3 exp(-1.52 eV/kT)
oxide volume per O 0.0225 nm3; Si atom volume 0.02 nm3
ramp 973 K to 1373 K; solvus 1516.6 K
start radius 0.6 nm = 40 O atoms; 2 g Omega 0.1404 eV nm
critical radius: start 0.2578 nm, hold 0.9759 nm
sphere flux/steady: numeric 1.0565, formula 1.0564
steps, time step (s), threshold (K/s), relative shift from finest
    25   2.6945 5.93795500 +3.1e-06
    50   1.3473 5.93793713 +9.3e-08
   100   0.6736 5.93793659 +1.5e-09
   200   0.3368 5.93793658 -5.9e-11
   400   0.1684 5.93793658 -8.5e-12
   800   0.0842 5.93793658 +0.0e+00
start r (nm): relative threshold error at 50, 100, 200, 400 steps
  0.50 -2.5e-07 -1.6e-08 -1.1e-09 -6.7e-11
  0.55 +6.2e-08 +8.9e-10 -5.5e-11 -6.5e-12
  0.60 +9.3e-08 +1.5e-09 -5.9e-11 -8.9e-12
  0.70 +3.7e-09 -4.2e-09 -4.1e-10 -3.1e-11
  0.80 -8.6e-08 -8.2e-09 -6.0e-10 -4.0e-11
mean order of largest error 3.94; halvings 44
THRESHOLD RAMP 5.9379 K/s = 356.3 K/min
backward shooting 5.93793658 K/s
upper bound without capillarity 19.460 K/s
marginal path: T (K), r (nm), critical r (nm)
  973 0.6000 0.2578
  1073 0.6028 0.3159
  1173 0.6295 0.4078
  1223 0.6736 0.4773
  1273 0.7554 0.5752
  1323 0.8771 0.7238
  1373 0.9759 0.9759
ramp/threshold: outcome
   0.5 survives, r at hold 1.659 nm
   0.9 survives, r at hold 1.078 nm
   1.1 lost, r meets critical r at 1360 K
   2.0 lost, r meets critical r at 1315 K
  10.0 lost, r meets critical r at 1288 K
ramp (K/s): smallest surviving start radius (nm)
    0.1 0.2762
    1.0 0.3410
   10.0 0.7388
  100.0 0.9516
time at hold to shrink from 0.6 to 0.2 nm: 0.47 s
chance at threshold 0.460 (step shift +0.0001)
same from 2000 random walks 0.474
ramps for roughly 90, 50, 10 % survival (coarse interpolation) 4.47, 5.82, 7.70 K/s
interstitials emitted per O 0.625
threshold, interstitial supersaturation 2: 1.795 K/s
threshold, slow interface (length 0.192 nm): 4.724 K/s
threshold, g +10 %: 4.084, -10 %: 9.241 K/s
threshold, start 1073 K: 5.8823 K/s
diffusion transient: extra uptake 0.70 % by 1297 K
boundary motion, Omega C: 1.8e-05
O used by 1e10 nuclei per cm3 at critical r: 2.2e-06 of total
all assertions hold
```
